Dear colleague,

When silicon ions pass through a Si$_3$N$_4$ cap into GaAs, the profile in the GaAs can be built from the two bulk profiles once you know which thickness $d'$ of GaAs replaces the cap thickness $d$. Below I derive $d'$ from conservation of the implanted dose and find when it agrees with simple range scaling.

**Conventions and premises**

Depth $x$ runs from the outer surface of the cap, so the interface lies at $x=d$. Index 1 denotes Si$_3$N$_4$ and index 2 denotes GaAs. The fluence $\Phi$ is the number of ions per unit area. For each material, $R_i>0$ is the projected range and $\sigma_i>0$ the range straggling (the standard deviation, often written $\Delta R_{p}$). Both refer to a thick target of that material alone, with the same ion, energy and angle of incidence as in the layered target.

I use four premises.

1. The bulk profiles are Gaussians, normalised over the whole line:
$$n_i(y)=\frac{\Phi}{\sqrt{2\pi}\,\sigma_i}\exp\!\left[-\frac{(y-R_i)^2}{2\sigma_i^2}\right].\tag{1}$$
2. In front of the interface the profile is that of bulk material 1: $N(x)=n_1(x)$ for $x<d$.
3. Behind the interface it is that of bulk material 2, rigidly shifted: $N(x)=n_2(x-d+d')$ for $x>d$. Just behind the interface, the argument of $n_2$ is therefore $d'$.
4. Every ion is counted once: $\int_{-\infty}^{\infty}N\,dx=\Phi$. The tail of $n_1$ at $x<0$ is counted with the dose that does not cross the interface. I call this whole part the stopped dose.

**From conservation to dose matching**

Insert premises 2 and 3 into premise 4, and substitute $y=x-d+d'$ in the substrate part:
$$\int_{-\infty}^{d}n_1(y)\,dy+\int_{d'}^{\infty}n_2(y)\,dy=\Phi.\tag{2}$$
Since $n_2$ is itself normalised to $\Phi$, the second integral equals $\Phi-\int_{-\infty}^{d'}n_2\,dy$. Hence
$$\int_{-\infty}^{d}n_1(y)\,dy=\int_{-\infty}^{d'}n_2(y)\,dy.\tag{3}$$
The equivalent thickness $d'$ of GaAs stops the same dose as the cap.

To evaluate both sides, define the cumulative normal function
$$F(u)=\frac{1}{\sqrt{2\pi}}\int_{-\infty}^{u}e^{-v^2/2}\,dv=\tfrac12\,\mathrm{erfc}\!\left(-\frac{u}{\sqrt2}\right).\tag{4}$$
With $v=(y-R_i)/\sigma_i$ and $dy=\sigma_i\,dv$, equation (3) becomes
$$\Phi\,F\!\left(\frac{d-R_1}{\sigma_1}\right)=\Phi\,F\!\left(\frac{d'-R_2}{\sigma_2}\right).\tag{5}$$
The derivative of $F$ is positive everywhere, so $F$ takes each of its values once. The two arguments must therefore be equal:
$$\frac{d'-R_2}{\sigma_2}=\frac{d-R_1}{\sigma_1}\equiv z,\qquad d'=R_2+\frac{\sigma_2}{\sigma_1}(d-R_1).\tag{6}$$
The interface sits at the same number of standard deviations from the mean in both bulk profiles.

If $d<R_1$, then $d'<R_2$, and the substrate profile has its maximum inside the GaAs. Its depth below the interface is
$$R_2-d'=\frac{\sigma_2}{\sigma_1}(R_1-d).\tag{7}$$
To read $d'$ as a thickness you need $d'>0$. By (6) this means $d>R_1-R_2\sigma_1/\sigma_2$.

**The step at the interface**

At the interface both exponentials in (1) equal $e^{-z^2/2}$, by (6). They cancel in the ratio of the concentrations on the two sides:
$$\frac{N_2}{N_1}=\frac{n_2(d')}{n_1(d)}=\frac{\sigma_1}{\sigma_2}.\tag{8}$$
The same step follows from (3) directly. Differentiation with respect to $d$ gives $n_1(d)=n_2(d')\,\mathrm{d}d'/\mathrm{d}d$, and (6) gives $\mathrm{d}d'/\mathrm{d}d=\sigma_2/\sigma_1$. Thus the concentration is continuous at the interface if and only if the stragglings are equal.

**Comparison with range scaling**

Range scaling replaces premise 4 by another one: the cap uses up the fraction $d/R_1$ of the projected range, and the equivalent GaAs thickness uses up the same fraction of $R_2$. This gives
$$d'_R=d\,\frac{R_2}{R_1}.\tag{9}$$
Subtract (9) from (6). Since $R_2-dR_2/R_1=-(R_2/R_1)(d-R_1)$,
$$d'-d'_R=(d-R_1)\left(\frac{\sigma_2}{\sigma_1}-\frac{R_2}{R_1}\right).\tag{10}$$
The product vanishes in two cases. Either the relative stragglings agree, $\sigma_1/R_1=\sigma_2/R_2$, and the rules coincide for every $d$; or $d=R_1$, and both rules give $R_2$ whatever the stragglings are. Equal relative straggling is thus necessary for agreement at any thickness other than $d=R_1$.

The dose shows what a disagreement costs. Let
$$\rho=\frac{\sigma_1/R_1}{\sigma_2/R_2}.\tag{11}$$
From (9), the interface position in the range-scaled GaAs profile, measured in standard deviations, is
$$\frac{d'_R-R_2}{\sigma_2}=\frac{R_2}{R_1}\,\frac{d-R_1}{\sigma_2}=\rho z.\tag{12}$$
The cap still holds $\Phi F(z)$, while the range-scaled substrate holds $\Phi[1-F(\rho z)]$. Their sum is
$$\Phi_R=\Phi\,[1+F(z)-F(\rho z)].\tag{13}$$
Because $F$ increases strictly, $\Phi_R=\Phi$ requires $z=\rho z$, which leads back to the two cases above. For $z<0$ and $\rho<1$ we have $\rho z>z$, so the range-scaled profile loses dose.

Its interface ratio follows by dividing the two Gaussians at $\rho z$ and $z$:
$$\left(\frac{N_2}{N_1}\right)_R=\frac{\sigma_1}{\sigma_2}\exp\!\left[\frac{z^2(1-\rho^2)}{2}\right].\tag{14}$$

**A warning about the lower limit**

If you start both integrals in (3) at zero, equation (5) is replaced by
$$F(z)-F\!\left(-\frac{R_1}{\sigma_1}\right)=F\!\left(\frac{d'-R_2}{\sigma_2}\right)-F\!\left(-\frac{R_2}{\sigma_2}\right).\tag{15}$$
This reproduces (6) if and only if the two subtracted tails are equal, that is, if $R_1/\sigma_1=R_2/\sigma_2$. For unequal relative stragglings, (6) therefore belongs to the whole-line count of premise 4.

**Numerical illustration**

Take a cap of $d=$ 60 nm and a fluence of 10¹³ cm$^{-2}$. For a model of the Si implant at one fixed energy, I assume $R_1=$ 95 nm and $\sigma_1=$ 28 nm in Si$_3$N$_4$, and $R_2=$ 85 nm and $\sigma_2=$ 44 nm in GaAs. The results below are those of this model.

Equation (6) gives $z=$ −1.25 and $d'=$ 30.0 nm. The condition for positive $d'$ is met, since the cap is thicker than 40.9 nm. The ratio of relative stragglings is $\rho=$ 0.569, so the two rules differ:

| Quantity | Dose matching | Range scaling |
|---|---:|---:|
| Equivalent GaAs thickness (nm) | 30.0 | 53.7 |
| Peak depth below the interface (nm) | 55.0 | 31.3 |
| Fraction of $\Phi$ in the GaAs | 0.894 | 0.762 |
| Total dose divided by $\Phi$ | 1 | 0.867 |
| Interface ratio $N_2/N_1$ | 0.636 | 1.08 |

With dose matching, the concentration at the interface is 6.52 × 10¹⁷ cm$^{-3}$ on the nitride side and 4.15 × 10¹⁷ cm$^{-3}$ on the GaAs side. It then rises to a maximum of 9.07 × 10¹⁷ cm$^{-3}$ in the GaAs.

Range scaling places that maximum 23.7 nm closer to the interface and leaves 1.33 × 10¹² ions per cm$^2$ unaccounted for. It also reverses the step, making the concentration higher on the GaAs side. For this model implant, the dose-matched thickness of 30.0 nm is the one that conserves the fluence.